\section*{Exponential screening of a normal dipole between grounded plates}

\section{The physical situation}

A gate dielectric a few nanometres thick can contain dipoles at or near an internal interface, pointing along the film normal. Their mean density shifts the voltage at which the film is free of field. Their random positions make the potential vary laterally. How far this variation reaches depends on how far the potential of one dipole extends along the film. In an unbounded dielectric it falls as a power of distance. Two conducting electrodes change that law.

Let a static, linear, isotropic dielectric of absolute permittivity $\varepsilon=\varepsilon_0\varepsilon_r$ fill $0<z<t$ between perfect conductors held at zero potential. A point dipole $p$, directed along $+z$, lies at lateral distance $r=0$ and height $z_0$, with $0<z_0<t$. Its potential $\phi(r,z)$ vanishes on both plates and as $r\to\infty$. SI equations are used; lengths are in nm and potentials in $\mu$V.

\paragraph{Theorem.} For $r>0$,
\begin{equation}
\phi=\frac{p}{\varepsilon t^2}\sum_{n=1}^{\infty}
n\sin\frac{n\pi z}{t}\cos\frac{n\pi z_0}{t}\,
K_0\!\left(\frac{n\pi r}{t}\right),
\label{series}
\end{equation}
where $K_0(x)=\int_0^\infty e^{-x\cosh s}\,ds$. If $0<z<t$ and $z_0\ne t/2$ are fixed, then as $r\to\infty$
\begin{equation}
\phi\simeq\frac{p}{\varepsilon t^2}
\sin\frac{\pi z}{t}\cos\frac{\pi z_0}{t}
\sqrt{\frac{t}{2r}}\;e^{-\pi r/t}.
\label{tail}
\end{equation}

The condition $z_0\ne t/2$ is needed: for a midplane dipole the amplitude in (\ref{tail}) is zero, and the decay is faster. For a dipole close to the midplane, $r\gg t$ is not enough: the $n=2$ term of (\ref{series}), relative to the first, is then about $2\sqrt2\,e^{-\pi r/t}|\cos(\pi z/t)|/|\cos(\pi z_0/t)|$ in size, and the law sets in only once this is small as well. For an observer at $z=t/2$ the even terms vanish and no such condition arises.

\section{Two lemmas}

\paragraph{Lemma 1.} For $x>0$, $K_0''+K_0'/x-K_0=0$; also $xK_0'(x)\to-1$ as $x\to0$, and
\begin{equation}
\sqrt{\frac{\pi}{2x}}e^{-x}\left(1-\frac1{8x}\right)
<K_0(x)<\sqrt{\frac{\pi}{2x}}e^{-x}.
\label{bounds}
\end{equation}

\paragraph{Proof.} Differentiate under the integral, use $\cosh^2s-1=\sinh^2s$, and integrate by parts:
\begin{align}
K_0''-K_0&=\int_0^\infty\sinh^2 s\,e^{-x\cosh s}ds\nonumber\\
&=\left[-\frac{\sinh s}{x}e^{-x\cosh s}\right]_0^\infty
+\frac1x\int_0^\infty\cosh s\,e^{-x\cosh s}ds
=-\frac{K_0'}x .
\end{align}
The boundary term vanishes at both ends. For the second claim write $\cosh s=\sinh s+e^{-s}$:
\begin{equation}
-xK_0'=e^{-x}+x\int_0^\infty e^{-s}e^{-x\cosh s}ds .
\end{equation}
The last integral lies between 0 and 1, so the right side tends to 1.

For the bounds put $u=\cosh s-1$. Then $ds=du/\sqrt{u^2+2u}$ and
\begin{equation}
K_0=e^{-x}\int_0^\infty\frac{e^{-xu}}{\sqrt{2u}}
\left(1+\frac u2\right)^{-1/2}du .
\end{equation}
For $u>0$ the last factor is below 1 and, being convex, above its tangent $1-u/4$. The two integrals needed are
\begin{equation}
\int_0^\infty\frac{e^{-xu}}{\sqrt{2u}}du=\sqrt{\frac{\pi}{2x}},\qquad
\frac14\int_0^\infty\frac{u\,e^{-xu}}{\sqrt{2u}}du
=\frac1{8x}\sqrt{\frac{\pi}{2x}},
\end{equation}
which give (\ref{bounds}). The next Taylor term of the factor is of order $u^2$, so the lower bound also contains the first correction to the leading law. $\square$

\paragraph{Lemma 2.} A charge $q$ at height $z_0$ has the potential
\begin{equation}
G=\frac{q}{\pi\varepsilon t}\sum_{n=1}^\infty
\sin\frac{n\pi z}{t}\sin\frac{n\pi z_0}{t}K_0(k_nr),
\qquad k_n=\frac{n\pi}{t}.
\label{green}
\end{equation}

\paragraph{Proof.} The sines vanish on both plates, are complete on $0<z<t$, and have $\int_0^t\sin^2k_nz\,dz=t/2$. Thus
\begin{equation}
\delta(z-z_0)=\frac2t\sum_n\sin k_nz\,\sin k_nz_0 .
\end{equation}
Insert $G=\sum_nG_n(r)\sin k_nz$ into $-\varepsilon\nabla^2G=q\,\delta^2(\mathbf r)\delta(z-z_0)$ and compare coefficients:
\begin{equation}
(\nabla_\perp^2-k_n^2)G_n=-\frac{2q}{\varepsilon t}\sin k_nz_0\;\delta^2(\mathbf r).
\end{equation}
The decaying solution of $(\nabla_\perp^2-k^2)g=-\delta^2(\mathbf r)$ is $g=K_0(kr)/(2\pi)$. Lemma 1 gives the equation for $r>0$. Through a small circle the outward flux of $-\nabla_\perp g$ is $-2\pi r g'=-krK_0'(kr)\to1$. The term $k^2g$ contributes nothing as the disc shrinks, because (\ref{bounds}) makes $rK_0(kr)$ integrable at the origin. Hence $G_n=(2q/\varepsilon t)\sin k_nz_0\,K_0(k_nr)/(2\pi)$, which is (\ref{green}). The solution is unique: the difference of two solutions is harmonic and vanishes on the plates and at infinity, so it is zero by the maximum principle. $\square$

\section{Proof of the theorem}

Place $+q$ at $z_0+d/2$ and $-q$ at $z_0-d/2$, with $qd=p$ fixed. As $d\to0$ their potential becomes $(p/q)\,\partial G/\partial z_0$. For $r>0$ the terms fall exponentially with $n$, so the sum may be differentiated term by term. Each sine of $z_0$ yields $(n\pi/t)\cos(n\pi z_0/t)$, and
\begin{equation}
\frac{p}{\pi\varepsilon t}\,\frac{n\pi}{t}=\frac{p}{\varepsilon t^2}\,n ,
\end{equation}
which proves (\ref{series}).

For the tail define $X=\pi r/t$, $y=e^{-X}$ and $S=\sin(\pi z/t)\cos(\pi z_0/t)$. By the upper bound in (\ref{bounds}), all terms with $n\ge2$ together are at most
\begin{equation}
\sum_{n\ge2}nK_0(nX)<\sqrt{\frac{\pi}{2X}}\sum_{n\ge2}\sqrt n\,y^n .
\end{equation}
For $X>1/8$ the first term exceeds $|S|\sqrt{\pi/2X}\,y\,(1-1/8X)$ in magnitude. Divide, use $\sqrt n\le n$, and sum $\sum_{n\ge1}ny^{n-1}=(1-y)^{-2}$. The remainder $R$, relative to the first term, obeys
\begin{equation}
|R|\le\frac{(1-y)^{-2}-1}{|S|\,(1-1/8X)} .
\label{remainder}
\end{equation}
For fixed $S\ne0$ this tends to zero as $r\to\infty$. The first term remains, and (\ref{bounds}) gives $K_0(X)\simeq\sqrt{\pi/2X}\,e^{-X}=\sqrt{t/2r}\,e^{-\pi r/t}$. This is (\ref{tail}). $\square$

\paragraph{Remark 1: the midplane.} If $z_0=t/2$, $\cos(n\pi/2)$ vanishes for odd $n$ and equals $-1$ for $n=2$. The leading term is then
\begin{equation}
\phi\simeq-\frac{p}{\varepsilon t^2}\sin\frac{2\pi z}{t}
\sqrt{\frac tr}\;e^{-2\pi r/t}
\qquad(z\ne t/2).
\end{equation}
The factor 2 from $n$ multiplies $\sqrt{t/4r}$ from $K_0$ to give $\sqrt{t/r}$. On the midplane itself $\phi=0$ for every $r>0$, as the antisymmetry of the dipole requires.

\section{Images and the average over a sheet}

\paragraph{Remark 2: why power laws cancel.} Reflection in a grounded plate reverses both the sign of a charge and the vertical order of a pair. A normal dipole therefore has images that all point the same way, at $2mt\pm z_0$:
\begin{equation}
\phi=\frac{p}{4\pi\varepsilon}\sum_{m=-\infty}^{\infty}\sum_{\sigma=\pm1}
\frac{z-\sigma z_0-2mt}{[r^2+(z-\sigma z_0-2mt)^2]^{3/2}},
\label{images}
\end{equation}
summed symmetrically in $m$. At $z=0$ the term $(m,\sigma)$ cancels $(-m,-\sigma)$. The array has period $2t$ in $z$, so away from its axis the potential contains harmonics with wavenumbers $n\pi/t$ and lateral factors $K_0(n\pi r/t)$. An $n=0$ part would need a net line charge or a constant offset; the dipoles have no net charge, and the plates exclude an offset. The slowest possible decay is therefore $e^{-\pi r/t}$.

Equations (\ref{series}) and (\ref{images}) were compared for $t=3$ nm at $r=0.6,1.3,4,9$ nm and $(z,z_0)=(1.5,1.0),(0.7,0.4),(2.2,1.9)$ nm. The largest relative difference was $4.7\times10^{-11}$.

\paragraph{Remark 3: a uniform sheet.} Integrating the lateral equation for $g$ over the plane gives $k^2\int g\,d^2r=1$, hence $\int K_0(kr)\,d^2r=2\pi/k^2$. With this, and $2\sin a\cos b=\sin(a+b)+\sin(a-b)$, (\ref{series}) becomes
\begin{equation}
\int\phi\,d^2r=\frac{p}{\pi\varepsilon}\sum_n\frac1n
\left[\sin\frac{n\pi(z+z_0)}t+\sin\frac{n\pi(z-z_0)}t\right].
\end{equation}
The Fourier series of a sawtooth is $\sum_n\sin(n\theta)/n=(\pi-\theta)/2$ for $0<\theta<2\pi$, and it is odd in $\theta$. For $z>z_0$ the bracket sums to $\pi-\pi z/t$; for $z<z_0$ it sums to $-\pi z/t$. With the unit step $\theta$,
\begin{equation}
\int\phi\,d^2r=\frac p\varepsilon\left[\theta(z-z_0)-\frac zt\right].
\end{equation}
For $z_0=1$ nm, integration of the image potential gives $0.5000\,p/\varepsilon$ at $z=1.5$ nm and $-0.1333\,p/\varepsilon$ at $z=0.4$ nm, in agreement.

A sheet with $N$ dipoles per area thus keeps its full step $Np/\varepsilon$. With both plates grounded, a uniform field compensates the step; a top-plate voltage $Np/\varepsilon$ removes that field. The plates limit the lateral reach of each dipole, not the mean voltage shift.

\section{A 3 nm film}

Take $t=3$ nm, $\varepsilon_r=20$, $z_0=1$ nm, $z=1.5$ nm and $p=0.1\,e\,$nm (4.80 debye). With $e/\varepsilon_0=18.0951$ V nm,
\begin{equation}
\frac p{\varepsilon t^2}=\frac{18.0951\times0.1}{20\times3^2}\ {\rm V}
=10\,053\ \mu{\rm V},\qquad
S=1\times\frac12 .
\end{equation}
The decay length is $t/\pi=0.955$ nm. At $r=6$ nm, $\sqrt{t/2r}=0.5$ and (\ref{tail}) gives $10\,053\times0.5\times0.5\times e^{-2\pi}=4.69\ \mu$V. The full potential is $4.61\ \mu$V. Other distances, in $\mu$V:
\begin{center}
\begin{tabular}{cccc}
$r$ (nm) & full potential & law (\ref{tail}) & no plates\\
1 & 2927 & 2160 & 2576\\
3 & 149.3 & 153.6 & 128\\
6 & 4.607 & 4.693 & 16.49\\
9 & 0.1635 & 0.1656 & 4.915
\end{tabular}
\end{center}
The last column is the same dipole in unbounded dielectric. At 1 and 3 nm the plates raise the potential: images below the observer contribute positively, those above negatively, and here the positive part wins. By 9 nm the plates have reduced the potential thirtyfold. At 1 nm the first term alone gives $1979\ \mu$V, so higher terms still matter.

Once the factor $r^{-1/2}$ is divided out, the image potential between 6 and 9 nm decays at $1.0452\ {\rm nm}^{-1}$, against $\pi/t=1.0472\ {\rm nm}^{-1}$. The deficit comes mainly from the factor $1-1/8X$, which alone lowers the apparent rate by about $(0.0199-0.0133)/3=0.0022\ {\rm nm}^{-1}$; higher corrections to $K_0$ reduce this to the observed $0.0020\ {\rm nm}^{-1}$. A midplane dipole observed at $z=0.7$ nm between 4 and 6 nm gives $2.0921\ {\rm nm}^{-1}$, against $2\pi/t=2.0944\ {\rm nm}^{-1}$.

A dipole of finite length $d$ replaces the derivative by a difference. With $k=\pi/t$,
\begin{equation}
\frac{\sin k(z_0+d/2)-\sin k(z_0-d/2)}d
=k\cos(kz_0)\,\frac{\sin(kd/2)}{kd/2}.
\end{equation}
For $d=0.2$ nm the last factor is 0.998 for the first mode. At $r=1$ nm, where higher modes contribute, the full potential is reduced by a factor 0.993. Finite length hardly matters here.

\section{When the plates are not ideal}

Let the relative permittivity $\epsilon(z)$ vary by layer, and let silicon replace the lower plate. Linear screening there has inverse length $\kappa$; elsewhere $\kappa=0$. Define modes by
\begin{equation}
-(\epsilon u_n')'+\epsilon\kappa^2u_n=k_n^2\epsilon u_n,\qquad
\int\epsilon u_mu_n\,dz=\delta_{mn}.
\end{equation}
Repeating Lemma 2 with $\delta(z-z_0)=\epsilon(z)\sum_nu_n(z)u_n(z_0)$, and differentiating in $z_0$, gives
\begin{equation}
\phi=\frac p{2\pi\varepsilon_0}\sum_nu_n(z)u_n'(z_0)K_0(k_nr).
\label{modes}
\end{equation}
The uniform film has $u_n=\sqrt{2/(\varepsilon_rt)}\sin(n\pi z/t)$, which restores (\ref{series}). For deep silicon the sum includes a continuum with $k\ge\kappa$.

\paragraph{Oxide interlayer.} Let a layer $(\epsilon_1,t_1)$ lie below the film $(\epsilon_2,t_2)$, between ideal plates. The mode is proportional to $\sin kz$ below and $\sin k(t-z)$ above. Continuity of $u$ and $\epsilon u'$ requires $\epsilon_1\cot kt_1+\epsilon_2\cot kt_2=0$. For 0.8 nm with $\epsilon_1=3.9$, at fixed total thickness, the lowest $k$ falls to $0.826\ {\rm nm}^{-1}$.

\paragraph{Screening silicon.} Below a uniform film the mode continues as $e^{\gamma z}$, $\gamma=\sqrt{\kappa^2-k^2}$. Matching gives $\varepsilon_rk\cot kt=-\epsilon_s\gamma$. A root below $\kappa$ needs a negative cotangent, hence $\kappa t>\pi/2$. With $\epsilon_s=11.7$ and $10^{19}$ carriers per cm$^3$ at 300 K, the Debye length is 1.29 nm. Then $\kappa t=2.32$, and the lowest $k$ is $0.646\ {\rm nm}^{-1}$.

The sign can change too. In the high-permittivity film the lowest mode is flat at $z=t-\pi/2k$, and its tail is positive for a dipole below that point, negative above. The flat point is at 1.10 nm with the interlayer and 0.57 nm with silicon alone. The dipole at 1 nm lies between them. Summing (\ref{modes}) at $r=6$ nm gives $+2.7$ and $-10.4\ \mu$V respectively, with the signs of the lowest mode. With both changes the result is $-2.5\ \mu$V. These values depend strongly on the dipole height. With both changes, lowering the dipole to $z_0=0.9$ nm gives $+0.8\ \mu$V. With the interlayer alone the value runs from $+8.2\ \mu$V just above the interface at 0.8 nm to $-2.8\ \mu$V at 1.2 nm. At the interface itself $u_n'$ jumps by the factor $\epsilon_2/\epsilon_1\approx5$, so (\ref{modes}) gives no single value for a point dipole placed exactly there.

\paragraph{Carrier-free silicon.} Here the exponential law fails. Put $\eta=\epsilon_s/\varepsilon_r$. At lateral wavenumber $Q$, the solution vanishing at the gate is $\sinh Q(t-z)$; the one matching $e^{Qz}$ in silicon is $\cosh Qz+\eta\sinh Qz$. Joining them at the source and differentiating in $z_0$ gives, for $z>z_0$,
\begin{equation}
\phi_Q=\frac p{\varepsilon}\,
\frac{\sinh Q(t-z)\,(\sinh Qz_0+\eta\cosh Qz_0)}
{\cosh Qt+\eta\sinh Qt}
\simeq\frac p\varepsilon\,\eta(t-z)Q .
\end{equation}
The two-dimensional transform of $(r^2+h^2)^{-1/2}$ is $2\pi e^{-Qh}/Q$. Two derivatives in $h$, then $h\to0$, show that $Q$ corresponds to $-1/(2\pi r^3)$ for $r>0$. Even powers of $Q$ are local, and higher odd powers decay faster. For $z<z_0$ the expansion of $\phi_Q$ starts with an extra constant $-p/\varepsilon$, which is local, and has the same term linear in $Q$. On both sides of the dipole, therefore,
\begin{equation}
\phi\simeq-\frac{p\,\epsilon_s(t-z)}{2\pi\varepsilon_0\varepsilon_r^2r^3}.
\end{equation}
At 60 nm this gives $-0.0585\ \mu$V. The mode sum, computed with silicon that ends on a grounded plane 274 nm down, gives $-0.0587\ \mu$V; the finite depth and the higher odd powers of $Q$ each shift this value by up to about one per cent, so closer agreement has no meaning. At 6 nm the mode sum is $-60\ \mu$V, thirteen times the ideal-plate value and of opposite sign.

\paragraph{Relation to real gate stacks.} The permittivity and thickness are roughly those of an HfO$_2$ gate film; the dipole moment is a model choice. Two metal electrodes come closest to the theorem, but a real metal screens over a finite length $\lambda$, and the ideal decay length needs $\varepsilon_r\lambda\ll t$ (for a metal of background permittivity 1). The exponential factor at distance $r$ is close to its ideal value only if $2\pi\varepsilon_r\lambda r/t^2\ll1$ as well, because a small change in $k$ is multiplied by $r$ in the exponent. In a Thomas--Fermi model with two such plates the lowest mode obeys $\varepsilon_rk\tan(kt/2)=\sqrt{\lambda^{-2}-k^2}$. For $\lambda=0.05$ nm this lowers $k$ from 1.047 to $0.659\ {\rm nm}^{-1}$, and the potential at 6 nm rises from 4.6 to about $16\ \mu$V. The amplitude of the mode falls at the same time, so at 1 to 3 nm the potential stays within about 15 per cent of its ideal value, while at 9 nm it is eleven times larger. The ideal-plate numbers are thus not quantitative for such a thin film between real metals. A transistor on silicon breaks its lower-plate assumption, and the values above show that this can change the sign as well as the size of the tail. The Debye estimate takes uniform, non-degenerate carriers and a potential small against $k_BT/e$; directly under the dipole the silicon surface is at about $-9$ mV, a third of $k_BT/e$. The estimate is crude at this density and omits confinement in the channel. For electrons with an effective density of states of $2.8\times10^{19}$ cm$^{-3}$, Fermi--Dirac statistics lengthens the screening length from 1.29 to 1.37 nm and changes the $-10.4\ \mu$V found with silicon alone to about $-11.7\ \mu$V. A continuum permittivity is itself uncertain within a few atomic spacings of the dipole. The microvolt values therefore describe the stated models, not a particular device. The numerical output below lists the inputs and results, apart from the Thomas--Fermi, Fermi--Dirac and surface-potential estimates in this paragraph, the values for other dipole heights and the finite dipole at 1 nm.

\section*{Computed results}
\begin{verbatim}
film thickness t = 3.0 nm, relative permittivity 20.0
dipole height z0 = 1.0 nm, observer z = 1.5 nm
dipole moment = 0.10 e nm
same moment = 4.80 debye
e/eps0 = 18.0951 V nm
scale p/(eps t^2) = 10052.8 uV
sin(pi z/t) cos(pi z0/t) = 0.5000
decay constant pi/t = 1.0472 1/nm
decay length t/pi = 0.9549 nm
decay constant from images, 6 to 9 nm = 1.0452 1/nm
midplane dipole: from images, 4 to 6 nm = 2.0921 1/nm
midplane dipole: 2 pi/t = 2.0944 1/nm
largest relative gap series/images = 4.7e-11
potential in uV: images | first K0 term | tail law | no plates
r = 1 nm: 2927 | 1979 | 2160 | 2576
r = 3 nm: 149.3 | 148.3 | 153.6 | 128
r = 6 nm: 4.607 | 4.607 | 4.693 | 16.49
r = 9 nm: 0.1635 | 0.1635 | 0.1656 | 4.915
lateral integral at z=1.5 nm = 0.5000 p/eps
lateral integral at z=0.4 nm = -0.1333 p/eps
Neglected effects
interlayer: 0.8 nm, relative permittivity 3.9
silicon: relative permittivity 11.7
carriers 1e+19 cm^-3 at 300 K
Debye length = 1.293 nm, inverse = 0.7735 1/nm
lowest k, interlayer = 0.8257 1/nm
lowest k, screening silicon = 0.6461 1/nm
lowest k, both = 0.7326 1/nm
flat point, interlayer: z = 1.098 nm
flat point, silicon: z = 0.569 nm
potential at r = 6 nm, ideal plates on the grid = 4.608 uV
potential at r = 6 nm, interlayer = 2.715 uV
potential at r = 6 nm, screening silicon = -10.371 uV
potential at r = 6 nm, both = -2.518 uV
potential at r = 6 nm, carrier-free silicon = -60.113 uV
carrier-free silicon: falls as r^-3.046, 30 to 60 nm
carrier-free silicon at 60 nm = -0.05867 uV
its r^-3 law at 60 nm = -0.05850 uV
dipole of length 0.2 nm: tail factor = 0.99817
\end{verbatim}
